# Appendix A. Transverse conductivity of the electron gas at fixed $\omega/qv_F$

The longitudinal and transverse conductivities of a collisionless electron gas are different functions of $s=\omega/qv_F$, however small $q/k_F$ is. The attempt in Section A.2 equates them and is **wrong**. Its false equations are labelled W1 to W4; equations labelled with A hold under the premises stated below.

## A.1 Premises and conventions

The electrons have charge $-e$, mass $m$, density $n$ and energies $\varepsilon_k=\hbar^2k^2/2m$. They fill a Fermi sphere of radius $k_F=(3\pi^2n)^{1/3}$ at zero temperature, with occupations $f_{\mathbf k}$, Fermi energy $\varepsilon_F$ and Fermi velocity $v_F=\hbar k_F/m$. There are no collisions and no interactions beyond the self-consistent field, which couples to the orbital motion and not to the spin. Units are SI.

Fields vary as $e^{iqz-i\omega t}$ with $q,\omega>0$, and causality is imposed by $\omega\to\omega+i0$. The conductivity relates the current to the total electric field: $\sigma_L$ refers to a field along $z$, and $\sigma_T$ to a field along $x$. "Small $q$" means the limit $q/k_F\to0$ at fixed $s$, in which $\hbar\omega/\varepsilon_F=2sq/k_F$ also vanishes. Expansions in $s$ are taken after this limit. We write

$$
\sigma_{L,T}=\frac{ine^2}{m\omega}\,F_{L,T}(s),\tag{A1}
$$

so that $F=1$ is the collisionless Drude form. With $\mu$ the cosine of the angle between $\mathbf k$ and $\mathbf q$, the angular integrals reduce to

$$
\Lambda(s)=\int_{-1}^{1}\frac{d\mu}{s-\mu+i0}=
\begin{cases}
\ln\dfrac{s+1}{s-1}, & s>1,\\[2ex]
\ln\dfrac{1+s}{1-s}-i\pi, & 0<s<1.
\end{cases}\tag{A2}
$$

The observable used to measure the error is the surface impedance $Z=E_x(0)/H_y(0)=R-iX$ of a metal filling $z>0$. We take the electrons to reflect specularly at the surface, drop the displacement current, and use the small-$q$ conductivity for every Fourier component. Specular reflection makes the half-space equivalent to an infinite medium with $E_x(-z)=E_x(z)$, in which

$$
E_x''+i\omega\mu_0 j_x=2E_x'(0^+)\,\delta(z).
$$

By (A1), $i\omega\mu_0\sigma_T=-F_T/\lambda^2$, where $\lambda^2=m/\mu_0ne^2$. A Fourier transform and Faraday's law, $E_x'=i\omega\mu_0H_y$, then give

$$
Z=-\frac{2i\omega\mu_0}{\pi}\int_0^\infty\frac{dq}{q^2+F_T/\lambda^2}.\tag{A3}
$$

For a power law $F_T/\lambda^2=bQ^p/q^{p-2}$, with $Q>0$, $p>1$ and $|\arg b|<\pi$, the substitution $q=Qx$ turns (A3) into a beta integral:

$$
Z=-\frac{2i\omega\mu_0}{\pi Q}\int_0^\infty\frac{x^{p-2}\,dx}{x^p+b}
=-\frac{2i\omega\mu_0}{Q}\,\frac{b^{-1/p}}{p\sin(\pi/p)}.\tag{A4}
$$

## A.2 The wrong attempt

**Step 1.** The density response to a potential energy is the Lindhard function,

$$
\chi_0=2\int\frac{d^3k}{(2\pi)^3}\,
\frac{f_{\mathbf k}-f_{\mathbf k+\mathbf q}}{\hbar\omega+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}+i0}.
$$

At small $q$ the numerator becomes $\hbar qv_F\mu\,\delta(\varepsilon_k-\varepsilon_F)$ and the denominator becomes $\hbar qv_F(s-\mu+i0)$. With the density of states for both spins, $N_F=3n/mv_F^2$,

$$
\chi_0=\frac{N_F}{2}\int_{-1}^{1}\frac{\mu\,d\mu}{s-\mu+i0}
=N_F\left[\frac s2\Lambda(s)-1\right].\tag{A5}
$$

**Step 2.** An electrostatic potential $\phi$ has the field $E_z=-iq\phi$ and induces the charge density $\rho=e^2\chi_0\phi$. The continuity equation gives $j_z=\omega\rho/q$, so $\sigma_L=i\omega e^2\chi_0/q^2$ and

$$
F_L=3s^2\left[\frac s2\Lambda(s)-1\right].\tag{A6}
$$

Its limiting forms are

$$
F_L=1+\frac{3}{5s^2}+O(s^{-4}),\qquad
F_L=-3s^2\left[1+\frac{i\pi s}{2}+O(s^2)\right].\tag{A7}
$$

**Step 3 (wrong).** The gas is isotropic and the wavelength is long compared with $1/k_F$. The attempt concludes that the angle between the field and $\mathbf q$ does not matter, and sets

$$
\sigma_T=\sigma_L\qquad\text{for } q\ll k_F \text{ and any } s.\tag{W1}
$$

**Step 4.** The second form in (A7) then makes the transverse response at $s\ll1$ capacitive at leading order:

$$
\sigma_T\simeq-\frac{3ine^2\omega}{mq^2v_F^2}.\tag{W2}
$$

The denominator of (A3) becomes $q^2-(q_w^4/q^2)(1+i\pi s/2)$, where

$$
q_w=\left(\frac{3\omega^2}{v_F^2\lambda^2}\right)^{1/4},\qquad s_w=\frac{\omega}{q_wv_F}.
$$

For $s_w\ll1$ it vanishes at $q\simeq q_w(1+i\pi s_w/8)$. The attempt therefore predicts a weakly damped transverse wave inside the metal, whose amplitude falls to $1/\mathrm e$ over $4/\pi^2s_w$ wavelengths.

At leading order in $s_w$, (A4) applies with $p=4$, $Q=q_w$ and $b=-1-i0$. The side of the cut is fixed by the imaginary term in (A7), so $b^{-1/4}=e^{i\pi/4}$. The wrong answer for the impedance is

$$
Z_w=\frac{\omega\mu_0}{2q_w}\,(1-i)\;\propto\;\omega^{1/2}.\tag{W3}
$$

## A.3 The symptom

The absorptive part implied by (W1), (A2) and (A6) is

$$
\operatorname{Re}\sigma_T=\frac{3\pi ne^2}{2mqv_F}\,s^2\qquad(0<s<1),\tag{W4}
$$

and zero for $s>1$. Its integral over positive frequencies is $\pi ne^2/2m$, so it satisfies the f-sum rule. By (A7), the attempt also has the correct Drude limit. Neither check reveals the fault.

The fault shows in how the absorption is distributed over $s$. By Fermi's golden rule, $\operatorname{Re}\sigma$ is a sum over energy-conserving transitions $\mathbf k\to\mathbf k+\mathbf q$, each weighted by the square of the electron velocity along the electric field. The states, their occupations and the energy condition are the same for both polarisations.

At small $q$ the absorbing electrons lie on the Fermi surface and obey $\omega=qv_z$, which selects the circle $\mu=s$. On that circle $v_z^2=s^2v_F^2$ and $v_x^2\le(1-s^2)v_F^2$. Comparing the two sums term by term gives

$$
\operatorname{Re}\sigma_T\le\frac{1-s^2}{s^2}\,\operatorname{Re}\sigma_L\qquad(0<s<1).\tag{A8}
$$

Equation (W1) violates this bound throughout $1/\sqrt2<s<1$. As $s\to1$ from below, the circle shrinks to the pole of the Fermi sphere. The resonant electrons then move along $\mathbf q$, at right angles to a transverse field, and take no energy from it. The transverse absorption must vanish at this edge, yet (W4) has its **maximum** there.

The opposite end is also reversed. As $s\to0$ the circle becomes the equator, where the mean of $v_x^2$ is largest, yet (W4) vanishes as $s^2$. That factor is $v_z^2/v_F^2$, the weight belonging to a field along $\mathbf q$.

## A.4 The faulty line

The faulty line is (W1). Equations (A5) to (A7) are correct statements about the longitudinal response, and (W2) to (W4) inherit the error from their transfer to the transverse one.

Isotropy requires the conductivity tensor to have the form

$$
\sigma_{ij}=\sigma_L\,\hat q_i\hat q_j+\sigma_T\,(\delta_{ij}-\hat q_i\hat q_j),
$$

and places no condition on the two coefficients. Their equality at $q\to0$ would follow if the limiting tensor were independent of the direction $\hat{\mathbf q}$. That direction enters through the denominator $\omega-\mathbf q\cdot\mathbf v=qv_F(s-\mu)$.

If $q\to0$ at fixed $\omega$, then $s\to\infty$, the term in $\mu$ drops out, and the two conductivities coincide. If $q\to0$ at fixed $s$, both terms shrink in proportion and the angular dependence survives unchanged. Step 3 has thus used the condition $q\ll k_F$ in place of the separate condition $q\ll\omega/v_F$.

## A.5 The mended derivation

A transverse field induces no charge density, so the continuity equation does not connect $\sigma_T$ with $\chi_0$. The current response has to be calculated directly.

Describe the field by a vector potential, with $\mathbf E=i\omega\mathbf A$. The current is the sum of the diamagnetic term $-ne^2\mathbf A/m$ and a paramagnetic term given by the Kubo formula. For a field along the axis $\alpha=x$ or $z$,

$$
\sigma_{\alpha\alpha}=\frac{ie^2}{\omega}\left[\frac nm+2\int\frac{d^3k}{(2\pi)^3}\,
\frac{u_\alpha^2\,(f_{\mathbf k}-f_{\mathbf k+\mathbf q})}{\hbar\omega+\varepsilon_{\mathbf k}-\varepsilon_{\mathbf k+\mathbf q}+i0}\right],\tag{A9}
$$

where $\mathbf u=\hbar(\mathbf k+\mathbf q/2)/m$ is the velocity matrix element. The integral is the Lindhard function with the extra weight $u_\alpha^2$.

The small-$q$ replacements of Step 1 confine $\mathbf k$ to the Fermi surface. Averaging over the azimuth about $\mathbf q$ replaces $u_\alpha^2$ by $v_F^2w(\mu)$, with

$$
w_L=\mu^2,\qquad w_T=\tfrac12(1-\mu^2).
$$

Since $N_Fv_F^2=3n/m$, (A9) becomes

$$
F_{L,T}=1+\frac32\int_{-1}^{1}\frac{\mu\,w_{L,T}\,d\mu}{s-\mu+i0}.
$$

Now use $\mu/(s-\mu)=s/(s-\mu)-1$. Both weights integrate to $2/3$, so the term $-1$ cancels the diamagnetic contribution and leaves

$$
F_{L,T}=\frac{3s}{2}\int_{-1}^{1}\frac{w_{L,T}(\mu)\,d\mu}{s-\mu+i0}.\tag{A10}
$$

With $w_L$ this reproduces (A6). With $w_T$, the decomposition $1-\mu^2=(1-s^2)+(s-\mu)(s+\mu)$ gives

$$
\int_{-1}^{1}\frac{(1-\mu^2)\,d\mu}{s-\mu+i0}=(1-s^2)\Lambda(s)+2s.
$$

The collisionless transverse conductivity at small $q$ is therefore

$$
\boxed{\;\sigma_T(q,\omega)=\frac{ine^2}{m\omega}\left[\frac32s^2+\frac34s(1-s^2)\ln\frac{s+1}{s-1}\right]\;}\tag{A11}
$$

with the logarithm continued to $s<1$ as in (A2).

**Large $s$.** Expanding (A10) in powers of $\mu/s$ gives

$$
\sigma_T=\frac{ine^2}{m\omega}\left[1+\frac{1}{5s^2}+O(s^{-4})\right].\tag{A12}
$$

Comparison with (A7) shows that $F_L-F_T\simeq2/5s^2$. The two responses share the Drude term and differ in the first correction to it.

**Absorption.** For $0<s<1$, the imaginary part of (A2) yields

$$
\operatorname{Re}\sigma_T=\frac{3\pi ne^2}{4mqv_F}\,(1-s^2)
=\frac{1-s^2}{2s^2}\,\operatorname{Re}\sigma_L.\tag{A13}
$$

This vanishes at $s=1$ and obeys the bound (A8), which removes the symptom. Its frequency integral is again $\pi ne^2/2m$: the attempt had the right total weight with the wrong distribution.

**Small $s$.** Here $F_T=-3\pi is/4+3s^2+O(s^3)$, so the leading term of the conductivity is real and independent of frequency:

$$
\sigma_T\simeq\frac{3\pi ne^2}{4mqv_F}.\tag{A14}
$$

The ratio of (W2) to (A14) is $-4is/\pi$. The attempt is too small in modulus by the factor $4s/\pi$ and is a quarter of a cycle out of phase.

**Impedance.** With (A14), the denominator of (A3) is $q^2-iq_0^3/q$, where

$$
q_0=\left(\frac{3\pi\omega}{4v_F\lambda^2}\right)^{1/3},\qquad s_0=\frac{\omega}{q_0v_F}.
$$

Its zero with positive real part lies at $q_0e^{i\pi/6}$. The imaginary part of this wave number is $1/\sqrt3$ times the real part, so the weakly damped wave of Step 4 has disappeared. At leading order in $s_0\ll1$, (A4) with $p=3$, $Q=q_0$ and $b=-i$ gives

$$
Z=\frac{2\omega\mu_0}{3\sqrt3\,q_0}\,(1-i\sqrt3)\;\propto\;\omega^{2/3}.\tag{A15}
$$

## A.6 Size of the error at 24 GHz

Consider a thick tin conductor at $\omega/2\pi$ = 24 GHz, represented by the collisionless model of Section A.1 with the free-electron mass and an assumed density $n$ = 1.0 × 10²³ cm⁻³. All values below belong to this model and are not properties of tin.

The model has $v_F$ = 1.66 × 10⁶ m/s and $\lambda$ = 16.8 nm. The length that sets the impedance is $1/q_0$ = 110 nm, so that $q_0/k_F$ = 6.3 × 10⁻⁴ and the condition $q_0\ll k_F$ is met. Equality of the two responses, however, needs $1/q$ to be large compared with $v_F/\omega$ = 1.10 × 10⁴ nm. Instead $s_0$ = 0.00995, which lies in the opposite regime.

The attempt produces its own length, $1/q_w$ = 327 nm, with $s_w$ = 0.0297. Its spurious wave travels 13.7 wavelengths before the amplitude falls to $1/\mathrm e$.

In the table, the conductivities are evaluated at the common wave number $q_0$ from (A6) and (A11). The impedances come from (W3) and (A15).

| Quantity | Wrong attempt | Mended result | Wrong / mended |
|---|---|---|---|
| $\operatorname{Re}\sigma_T$ (S/m) | 8.68 × 10⁴ | 4.38 × 10⁸ | 1.98 × 10⁻⁴ |
| $\operatorname{Im}\sigma_T$ (S/m) | −5.55 × 10⁶ | 5.55 × 10⁶ | −1.00 |
| $\lvert\sigma_T\rvert$ (S/m) | 5.55 × 10⁶ | 4.38 × 10⁸ | 0.0127 |
| $R$ (mΩ) | 31.0 | 8.00 | 3.87 |
| $X$ (mΩ) | 31.0 | 13.9 | 2.24 |

Numerical integration of (A3) with the full functions (A6) and (A11) gives surface resistances of 31.0 mΩ and 7.93 mΩ respectively. Both lie within 2% of the leading-order entries.

The attempt underestimates the absorptive conductivity at $q_0$ by a factor of 5050, yet it overestimates the surface resistance. The reason is that both impedances are proportional to the length $1/Q$ in (A4), and the weaker wrong response makes that length greater. From (W3) and (A15),

$$
\frac{R_w}{R}=\frac{3\sqrt3}{4}\,\frac{q_0}{q_w}\;\propto\;\left(\frac{\omega\lambda}{v_F}\right)^{-1/6}.\tag{A16}
$$

Since $\lambda\propto n^{-1/2}$ and $v_F\propto n^{1/3}$, this ratio scales as $\omega^{-1/6}n^{5/36}$, and a tenfold increase in the assumed density multiplies it by 1.38. At the density chosen, the slip makes the model's surface resistance at 24 GHz too large by a factor of 3.87.